# Bessel-Function Screening by Metal-Induced Gap States at a Semiconductor Contact: a program that tests the result

```python
"""
Screening by metal-induced gap states with density D0*exp(-x/delta).
Result under test: u(x) = u_deep * I0((2 delta/lambda) exp(-x/(2 delta))),
so u(0)/u_deep = I0(2 delta/lambda), when the deep field is zero.
u = Fermi level minus local charge-neutrality level (eV);
x = distance into the semiconductor (nm); delta = density decay length;
lambda = sqrt(permittivity/(e^2 D0)).
The tests solve Poisson's equation numerically, without Bessel functions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, i0, i1, k0

# Rough parameters in the regime of a metal on n-type silicon
sheet_density = 3.0          # states/(eV nm^2)
delta = 0.30                 # nm
eps_s = 11.7                 # relative permittivity
u_interface = 0.30           # eV
cnl_below_ec = 0.72          # eV
gap = 1.12                   # eV
temperature = 300.0          # K
doping_cm3 = 1.0e16
nc_cm3 = 2.8e19              # effective conduction-band density
metal_length = 0.05          # nm, metal screening length
eps_m = 1.0
tunnel_mass = 0.19           # light transverse mass / electron mass
eps_grade_length = 0.10      # nm, recovery of permittivity
density_slope = 1.0          # 1/eV, trial energy dependence of D

e_over_eps0 = const.e / const.epsilon_0 * 1e9       # V nm
density0 = sheet_density / delta                    # 1/(eV nm^3)
source0 = e_over_eps0 * density0                    # 1/nm^2
lam = np.sqrt(eps_s / source0)
a = delta / lam
ratio = i0(2 * a)
u_deep = u_interface / ratio
kT = const.k * temperature / const.e
depth = 9.0                                       # nm, numerical domain


def solve_contact(drive, source=source0, metal=False, graded=False):
    """Finite-volume Poisson solution; fixed drive at the left boundary."""
    step = 0.001
    left = 1.0 if metal else 0.0
    count = int(round((left + depth) / step)) + 1
    x = np.linspace(-left, depth, count)
    mid = 0.5 * (x[1:] + x[:-1])
    inside = np.maximum(mid, 0.0)
    eps_semi = np.full_like(mid, eps_s)
    if graded:
        eps_semi -= (eps_s - 1) * np.exp(-inside / eps_grade_length)
    eps = np.where(mid < 0, eps_m, eps_semi)
    response = np.where(mid < 0, eps_m / metal_length**2,
                        source * np.exp(-inside / delta))
    offset = np.where(mid < 0, response * drive, 0.0)
    band = np.zeros((3, count))
    rhs = np.zeros(count)
    band[1, 0] = 1.0
    rhs[0] = drive
    band[0, 2:] = eps[1:] / step
    band[2, :-1] = eps / step
    band[1, 1:-1] = (-(eps[:-1] + eps[1:]) / step
                     - step * (response[:-1] + response[1:]) / 2)
    band[1, -1] = -eps[-1] / step - step * response[-1] / 2
    rhs[1:-1] = -step * (offset[:-1] + offset[1:]) / 2
    u = solve_banded((1, 1), band, rhs)
    keep = x > -step / 2
    return x[keep], u[keep]


def shoot_deep(slope=0.0, energy_slope=0.0):
    """Intercept at x=0 of the deep straight line, for fixed u(0)."""
    def mismatch(intercept):
        def equation(x, y):
            charge = y[0] + energy_slope * y[0]**2 / 2
            return [y[1], source0 / eps_s * np.exp(-x / delta) * charge]
        sol = solve_ivp(equation, (depth, 0.0),
                        [intercept + slope * depth, slope],
                        method="DOP853", rtol=1e-10, atol=1e-12)
        assert sol.success
        return sol.y[0, -1] - u_interface
    return brentq(mismatch, 0.0, u_interface, xtol=1e-11)


# Linear charge law from Fermi occupation of a constant density in the gap
ev_below_cnl = gap - cnl_below_ec
filled = quad(lambda en: expit((u_interface - en) / kT),
              -ev_below_cnl, cnl_below_ec, points=[u_interface],
              epsabs=1e-11)[0]
assert abs(filled - ev_below_cnl - u_interface) < 1e-6

# Profile and ratio from Poisson's equation
x, u_num = solve_contact(u_interface)
u_formula = u_deep * i0(2 * a * np.exp(-x / (2 * delta)))
profile_error = np.max(np.abs(u_num - u_formula))
ratio_num = u_num[0] / u_num[-1]
assert profile_error < 2e-5
assert abs(ratio_num / ratio - 1) < 2e-4

# Sheet charge and centroid from direct integration of the numerical profile
field = u_deep * i1(2 * a) / lam                    # V/nm
charge_formula = eps_s * field / e_over_eps0        # electrons/nm^2
weight = density0 * np.exp(-x / delta) * u_num
charge_num = trapezoid(weight, x)
centroid = lam * (ratio - 1) / i1(2 * a)
centroid_num = trapezoid(x * weight, x) / charge_num
assert abs(charge_num / charge_formula - 1) < 2e-4
assert abs(centroid_num / centroid - 1) < 2e-4

# Weak and strong screening limits
a_weak, a_strong = 0.1, 5.0
_, weak = solve_contact(1.0, source=eps_s * (a_weak / delta)**2)
weak_excess = weak[0] / weak[-1] - 1
assert abs(weak_excess / a_weak**2 - 1) < 0.005
_, strong = solve_contact(1.0, source=eps_s * (a_strong / delta)**2)
strong_ratio = strong[0] / strong[-1]
strong_limit = np.exp(2 * a_strong) / np.sqrt(4 * np.pi * a_strong)
assert abs(strong_ratio / strong_limit - 1) < 0.02

# Additional drop inside a metal of finite screening length
metal_factor = ratio + eps_s * metal_length / (eps_m * lam) * i1(2 * a)
_, with_metal = solve_contact(u_interface, metal=True)
metal_factor_num = u_interface / with_metal[-1]
assert abs(metal_factor_num / metal_factor - 1) < 5e-4
assert abs(with_metal[0] / with_metal[-1] / ratio - 1) < 5e-4

# Reduced permittivity near the interface
_, graded = solve_contact(u_interface, graded=True)
graded_ratio = graded[0] / graded[-1]
_, both = solve_contact(u_interface, metal=True, graded=True)
both_factor = u_interface / both[-1]
assert graded_ratio > ratio

# Depletion field, with its effect checked by backward integration
barrier = cnl_below_ec - u_deep
built_in = barrier - kT * np.log(nc_cm3 / doping_cm3)
eps_abs = eps_s * const.epsilon_0
doping = doping_cm3 * 1e6
depletion_field = np.sqrt(2 * const.e * doping * (built_in - kT) / eps_abs)
depletion_width = eps_abs * depletion_field / (const.e * doping) * 1e9
slope = depletion_field * 1e-9                     # eV/nm
k_coefficient = 2 * delta * slope
shift = -k_coefficient * (k0(2 * a) / ratio + np.log(a) + np.euler_gamma)
shift_num = shoot_deep(slope=slope) - u_deep
assert abs(shift_num - shift) < 1e-7
assert depletion_width > 20 * delta

# Other neglected effects
deep_up = shoot_deep(energy_slope=density_slope)
deep_down = shoot_deep(energy_slope=-density_slope)
assert deep_up < u_deep < deep_down
thermal_shift = density_slope * np.pi**2 * kT**2 / 6
image_lowering = np.sqrt(const.e * depletion_field / (4 * np.pi * eps_abs))
tunnel_energy = const.hbar / 2 * np.sqrt(
    doping / (tunnel_mass * const.m_e * eps_abs))

print(f"Sheet gap-state density: {sheet_density*1e14:.2e} 1/(eV cm2)")
print(f"Density decay length delta: {delta:.2f} nm")
print(f"Relative permittivity: {eps_s:.1f}")
print(f"Volume density D0: {density0*1e21:.2e} 1/(eV cm3)")
print(f"Screening length lambda: {lam:.4f} nm")
print(f"a = delta/lambda: {a:.4f}; Bessel argument 2a: {2*a:.4f}")
print(f"Interface/deep ratio, formula: {ratio:.4f}")
print(f"Interface/deep ratio, Poisson solver: {ratio_num:.4f}")
print(f"Largest profile difference: {profile_error:.1e} eV")
print(f"Interface deviation: {u_interface:.3f} eV")
print(f"Deep deviation: {u_deep:.4f} eV = {u_deep*1000:.1f} meV")
for position in (0.0, 0.3, 0.6, 1.0, 2.0):
    value = u_deep * i0(2 * a * np.exp(-position / (2 * delta)))
    print(f"u at x = {position:.1f} nm: {value:.4f} eV")
print(f"Interface field magnitude: {field*10:.2f} MV/cm")
print(f"Gap-state electron sheet density: {charge_formula*1e14:.3e} 1/cm2")
print(f"Gap-charge centroid: {centroid:.4f} nm")
print(f"Sheet-dipole ratio 1+a^2: {1+a*a:.4f}")
print(f"Ideal-metal slope S: {1/ratio:.4f}")
print(f"Neutrality level below conduction band: {cnl_below_ec:.2f} eV")
print(f"Unscreened barrier: {cnl_below_ec-u_interface:.3f} eV")
print(f"Screened barrier, ideal metal: {barrier:.4f} eV")
print(f"Weak test a={a_weak:.1f}: (ratio-1)/a^2 = {weak_excess/a_weak**2:.4f}")
print(f"Strong test a={a_strong:.1f}: ratio/limit = "
      f"{strong_ratio/strong_limit:.4f}")
print(f"Metal: screening length {metal_length:.2f} nm, eps {eps_m:.1f}")
print(f"Total/deep factor with metal drop: {metal_factor:.4f}")
print(f"Same factor, Poisson solver: {metal_factor_num:.4f}")
print(f"Slope S with metal drop: {1/metal_factor:.4f}")
print(f"Interface u for total mismatch {u_interface:.2f} eV: "
      f"{with_metal[0]:.4f} eV")
print(f"Barrier with metal drop: {cnl_below_ec-with_metal[-1]:.4f} eV")
print(f"Permittivity recovery length from 1: {eps_grade_length:.2f} nm")
print(f"Interface/deep ratio, graded permittivity: {graded_ratio:.4f}")
print(f"Slope S, graded permittivity, ideal metal: {1/graded_ratio:.4f}")
print(f"Slope S, graded permittivity and metal drop: {1/both_factor:.4f}")
print(f"Trial slope of D with energy: +/-{density_slope:.1f} 1/eV")
print(f"Deep u, D rising with energy: {deep_up:.4f} eV")
print(f"Deep u, D falling with energy: {deep_down:.4f} eV")
print(f"Thermal charge offset divided by D: {thermal_shift*1000:.2f} meV")
print(f"Temperature: {temperature:.0f} K; kT: {kT*1000:.2f} meV")
print(f"Doping: {doping_cm3:.1e} 1/cm3; Nc: {nc_cm3:.1e} 1/cm3")
print(f"Built-in potential: {built_in:.4f} V")
print(f"Depletion width: {depletion_width:.1f} nm")
print(f"Depletion field: {depletion_field*1e-8:.4f} MV/cm")
print(f"Deep-intercept shift, formula: {shift*1000:.3f} meV")
print(f"Deep-intercept shift, integration: {shift_num*1000:.3f} meV")
print(f"Image-force lowering: {image_lowering*1000:.1f} meV")
print(f"Tunnelling energy E00, mass {tunnel_mass:.2f}: "
      f"{tunnel_energy*1000:.3f} meV")
print("OK")
```

Running it gives:

```
Sheet gap-state density: 3.00e+14 1/(eV cm2)
Density decay length delta: 0.30 nm
Relative permittivity: 11.7
Volume density D0: 1.00e+22 1/(eV cm3)
Screening length lambda: 0.2543 nm
a = delta/lambda: 1.1798; Bessel argument 2a: 2.3596
Interface/deep ratio, formula: 2.9581
Interface/deep ratio, Poisson solver: 2.9581
Largest profile difference: 6.8e-08 eV
Interface deviation: 0.300 eV
Deep deviation: 0.1014 eV = 101.4 meV
u at x = 0.0 nm: 0.3000 eV
u at x = 0.3 nm: 0.1604 eV
u at x = 0.6 nm: 0.1214 eV
u at x = 1.0 nm: 0.1065 eV
u at x = 2.0 nm: 0.1016 eV
Interface field magnitude: 8.83 MV/cm
Gap-state electron sheet density: 5.712e+13 1/cm2
Gap-charge centroid: 0.2248 nm
Sheet-dipole ratio 1+a^2: 2.3919
Ideal-metal slope S: 0.3381
Neutrality level below conduction band: 0.72 eV
Unscreened barrier: 0.420 eV
Screened barrier, ideal metal: 0.6186 eV
Weak test a=0.1: (ratio-1)/a^2 = 1.0025
Strong test a=5.0: ratio/limit = 1.0132
Metal: screening length 0.05 nm, eps 1.0
Total/deep factor with metal drop: 8.0542
Same factor, Poisson solver: 8.0539
Slope S with metal drop: 0.1242
Interface u for total mismatch 0.30 eV: 0.1102 eV
Barrier with metal drop: 0.6828 eV
Permittivity recovery length from 1: 0.10 nm
Interface/deep ratio, graded permittivity: 4.8211
Slope S, graded permittivity, ideal metal: 0.2074
Slope S, graded permittivity and metal drop: 0.0958
Trial slope of D with energy: +/-1.0 1/eV
Deep u, D rising with energy: 0.0954 eV
Deep u, D falling with energy: 0.1086 eV
Thermal charge offset divided by D: 1.10 meV
Temperature: 300 K; kT: 25.85 meV
Doping: 1.0e+16 1/cm3; Nc: 2.8e+19 1/cm3
Built-in potential: 0.4134 V
Depletion width: 223.9 nm
Depletion field: 0.0346 MV/cm
Deep-intercept shift, formula: -1.594 meV
Deep-intercept shift, integration: -1.594 meV
Image-force lowering: 20.6 meV
Tunnelling energy E00, mass 0.19: 1.245 meV
OK
```
